**From mass-weighted distortion to Huang-Rhys factor**

For two equal harmonic wells, the program tests \(S=\Omega\Delta Q^2/2\) and \(E_{\rm rel}=S\Omega\) in atomic units. Here \(\Delta Q\) is the mass-weighted separation of the minima, \(\Omega\) the phonon energy, \(S\) the mean number of phonons created from the initial ground state, and \(E_{\rm rel}\) the relaxation energy. It diagonalizes both wells on a grid and asserts that the level spacing, mean energy, phonon probabilities and thermal spread agree with the formulas. A four-atom force-constant matrix with arbitrary entries tests the mass weighting and the sum over modes. For 2 amu\(^{1/2}\) Å and 0.040 eV, the output gives \(S=19.138\) and \(E_{\rm rel}=0.7655\) eV by both routes. Further cases size the effects of two modes, a softer final state, Morse anharmonicity and an electric field. The largest change in relaxation energy among them comes from compressing a single Morse bond, which raises it to 1.205 eV.

## Verification by program

```python
# Result under test: for two equal harmonic wells separated by the mass-weighted
# distance dQ, with phonon energy W (atomic units),
#     S = W dQ^2 / 2   and   E_rel = W^2 dQ^2 / 2 = S W.
# S: Huang-Rhys factor (mean phonon number after a vertical transition from the
# initial ground state); E_rel: relaxation energy in the final well.
# Numerical tests use eV, angstrom and amu, where hbar^2/(amu angstrom^2) = h2.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.stats import poisson

eV = const.e
amu = const.atomic_mass
h2 = const.hbar**2 / (amu * const.angstrom**2) / eV
kB = const.k / eV
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] / const.angstrom
amu_au = amu / const.m_e

# Inputs
dQ = 2.0          # amu^(1/2) angstrom
phonon = 0.040    # eV

# Derived formulas, evaluated in atomic units
W_au = phonon / hartree
dQ_au = dQ * np.sqrt(amu_au) / bohr
S = W_au * dQ_au**2 / 2
E_rel_au = W_au**2 * dQ_au**2 / 2
E_rel = E_rel_au * hartree
rule = S / (phonon * dQ**2)
assert round(S) == 19 and round(E_rel, 2) == 0.77

# Grid solution of the Schroedinger equation (sinc basis)
grid = np.linspace(-6, 6, 301)
step = grid[1] - grid[0]
sep = np.subtract.outer(np.arange(grid.size), np.arange(grid.size))
safe = np.where(sep == 0, 1, sep)
kinetic = h2 / step**2 * np.where(sep == 0, np.pi**2 / 6,
                                  (-1.0)**np.abs(sep) / safe**2)


def curvature(energy):
    return energy**2 / h2


def well(energy, centre):
    potential = 0.5 * curvature(energy) * (grid - centre)**2
    return kinetic + np.diag(potential)


H_final = well(phonon, 0.0)
E_f, psi_f = np.linalg.eigh(H_final)
E_i, psi_i = np.linalg.eigh(well(phonon, dQ))
assert np.allclose(E_f[:40], phonon * (np.arange(40) + 0.5), atol=1e-9)
start = psi_i[:, 0]
E_rel_grid = start @ H_final @ start - E_f[0]
S_grid = E_rel_grid / (E_f[1] - E_f[0])
assert abs(E_rel_grid - E_rel) < 1e-7
assert abs(S_grid - S) < 1e-5

# Phonon distribution from explicit overlaps against the Poisson law
prob = (psi_f.T @ psi_i)**2
n = np.arange(46)
assert np.allclose(prob[:46, 0], poisson.pmf(n, S), atol=1e-8)
assert abs(prob[0, 0] / np.exp(-S) - 1) < 1e-4
n_peak = int(np.argmax(prob[:46, 0]))


# Thermal mean and spread of the energy the lattice gains in the transition
def spread_formula(T):
    return phonon * np.sqrt(S / np.tanh(phonon / (2 * kB * T)))


for T in (300.0, 358.0):
    weight = np.exp(-(E_i[:26] - E_i[0]) / (kB * T))
    weight /= weight.sum()
    change = E_f[:, None] - E_i[None, :26]
    mean = np.sum(prob[:, :26] * change * weight)
    var = np.sum(prob[:, :26] * change**2 * weight) - mean**2
    assert abs(mean - E_rel) < 1e-6
    assert abs(np.sqrt(var) - spread_formula(T)) < 1e-6

# What the distortion means: one Si and its three N neighbours
m_Si, m_N = 28.09, 14.01     # amu
move_Si = 0.30               # angstrom
move_N = np.sqrt((dQ**2 - m_Si * move_Si**2) / (3 * m_N))
angles = 2 * np.pi * np.arange(3) / 3
shift = [[0, 0, move_Si]]
shift += [[move_N * np.cos(a), move_N * np.sin(a), 0] for a in angles]
shift = np.array(shift).ravel()
masses = np.repeat([m_Si, m_N, m_N, m_N], 3)

# Many modes: Cartesian elastic energy against the sum over normal modes
rng = np.random.default_rng(7)
A = rng.normal(size=(12, 12))
K = A @ A.T + 2 * np.eye(12)                 # eV/angstrom^2, arbitrary
lam, modes = np.linalg.eigh(K / np.sqrt(np.outer(masses, masses)))
q = modes.T @ (np.sqrt(masses) * shift)
mode_energy = np.sqrt(lam * h2)
S_modes = mode_energy * q**2 / (2 * h2)
elastic = 0.5 * shift @ K @ shift
assert abs(np.sum(S_modes * mode_energy) / elastic - 1) < 1e-10
rms_energy = np.sqrt(h2 * 2 * elastic / dQ**2)
S_one_mode = rms_energy * dQ**2 / (2 * h2)
assert abs(S_one_mode * rms_energy / elastic - 1) < 1e-10
assert S_one_mode > S_modes.sum()

# Neglected effect: two modes with the same rms phonon energy
low = 0.025
high = np.sqrt(2 * phonon**2 - low**2)
S_low = low * (dQ**2 / 2) / (2 * h2)
S_high = high * (dQ**2 / 2) / (2 * h2)
S_two = S_low + S_high
E_two = S_low * low + S_high * high
overlap = 1.0
for energy in (low, high):
    a = np.linalg.eigh(well(energy, 0.0))[1][:, 0]
    b = np.linalg.eigh(well(energy, dQ / np.sqrt(2)))[1][:, 0]
    overlap *= (a @ b)**2
assert abs(-np.log(overlap) - S_two) < 1e-4
assert abs(E_two - E_rel) < 1e-7

# Neglected effect: softer phonon in the final state
soft = 0.9 * phonon
E_soft = 0.5 * curvature(soft) * dQ**2
S_soft = E_soft / soft
E_width = (phonon - soft)**2 / (4 * phonon)
H_soft = well(soft, 0.0)
E_soft_grid = start @ H_soft @ start - np.linalg.eigvalsh(H_soft)[0]
assert abs(E_soft_grid - E_soft - E_width) < 1e-7

# Neglected effect: anharmonic bonds with the same curvature at the minimum
depth = 4.0   # eV, rough bond strength


def morse(x):
    a = np.sqrt(curvature(phonon) / (2 * depth))
    return depth * (1 - np.exp(-a * x))**2


d = 1e-3
second = (morse(d) - 2 * morse(0.0) + morse(-d)) / d**2
assert abs(second / curvature(phonon) - 1) < 1e-5
stretch_1, press_1 = morse(dQ), morse(-dQ)
stretch_4, press_4 = 4 * morse(dQ / 2), 4 * morse(-dQ / 2)
assert stretch_1 < stretch_4 < E_rel < press_4 < press_1

# Neglected effect: electric field on a mode charge that differs by one e
field = 5.0                                  # MV/cm
force = field * 1e8 * const.angstrom / np.sqrt(m_Si)
dQ_field = force / curvature(phonon)
E_field = 0.5 * curvature(phonon) * (dQ + dQ_field)**2


def V_initial(x):
    return 0.5 * curvature(phonon) * (x - dQ)**2 - 1.5 * force * x


def V_final(x):
    return 0.5 * curvature(phonon) * x**2 - 0.5 * force * x


x_i = minimize_scalar(V_initial).x
x_f = minimize_scalar(V_final).x
assert abs(x_i - x_f - dQ - dQ_field) < 1e-5
assert abs(V_final(x_i) - V_final(x_f) - E_field) < 1e-5

print(f"Input distortion dQ: {dQ:.2f} amu^(1/2) angstrom")
print(f"Input phonon energy: {phonon:.3f} eV")
print(f"1 amu in electron masses: {amu_au:.2f}")
print(f"1 bohr: {bohr:.6f} angstrom")
print(f"1 hartree: {hartree:.4f} eV")
print(f"Phonon energy: {W_au:.6e} hartree")
print(f"dQ in atomic units: {dQ_au:.3f}")
print(f"dQ^2 in atomic units: {dQ_au**2:.1f}")
print(f"Huang-Rhys factor S, formula: {S:.3f}")
print(f"Huang-Rhys factor S, grid solution: {S_grid:.3f}")
print(f"Relaxation energy: {E_rel_au:.6f} hartree")
print(f"Relaxation energy, formula: {E_rel:.4f} eV")
print(f"Relaxation energy, grid solution: {E_rel_grid:.4f} eV")
print(f"Rule constant C: {rule:.2f} per (eV amu angstrom^2)")
print(f"Stokes shift between band means, equal frequencies: {2 * E_rel:.3f} eV")
print(f"Most probable phonon number: {n_peak}")
print(f"Probability of that number: {prob[n_peak, 0]:.4f}")
print(f"Zero-phonon weight: {np.exp(-S):.2e}")
print(f"Si mass, N mass: {m_Si:.2f}, {m_N:.2f} amu")
print(f"Si displacement chosen: {move_Si:.2f} angstrom")
print(f"N displacement computed, each of three: {move_N:.3f} angstrom")
print(f"Energy spread at 0 K: {phonon * np.sqrt(S):.3f} eV")
print(f"Energy spread at 300 K: {spread_formula(300.0):.3f} eV")
print(f"Energy spread at 358 K: {spread_formula(358.0):.3f} eV")
print(f"Two modes, phonon energies: {low:.4f}, {high:.4f} eV")
print(f"Two modes, total S: {S_two:.2f}")
print(f"Two modes, relaxation energy: {E_two:.4f} eV")
print(f"Softer final phonon: {soft:.3f} eV")
print(f"Softer final phonon, S: {S_soft:.2f}")
print(f"Softer final phonon, relaxation energy: {E_soft:.3f} eV")
print(f"Softer final phonon, packet-width energy: {E_width:.4f} eV")
print(f"Morse depth per bond: {depth:.1f} eV")
print(f"Morse, one bond stretched: {stretch_1:.3f} eV")
print(f"Morse, one bond compressed: {press_1:.3f} eV")
print(f"Morse, four bonds stretched: {stretch_4:.3f} eV")
print(f"Morse, four bonds compressed: {press_4:.3f} eV")
print(f"Field: {field:.1f} MV/cm")
print(f"Field change of dQ: {dQ_field:.4f} amu^(1/2) angstrom")
print(f"Relaxation energy with field, dQ increased: {E_field:.3f} eV")
print("finished without a failed check")
```

Printed output:

```
Input distortion dQ: 2.00 amu^(1/2) angstrom
Input phonon energy: 0.040 eV
1 amu in electron masses: 1822.89
1 bohr: 0.529177 angstrom
1 hartree: 27.2114 eV
Phonon energy: 1.469973e-03 hartree
dQ in atomic units: 161.365
dQ^2 in atomic units: 26038.6
Huang-Rhys factor S, formula: 19.138
Huang-Rhys factor S, grid solution: 19.138
Relaxation energy: 0.028132 hartree
Relaxation energy, formula: 0.7655 eV
Relaxation energy, grid solution: 0.7655 eV
Rule constant C: 119.61 per (eV amu angstrom^2)
Stokes shift between band means, equal frequencies: 1.531 eV
Most probable phonon number: 19
Probability of that number: 0.0911
Zero-phonon weight: 4.88e-09
Si mass, N mass: 28.09, 14.01 amu
Si displacement chosen: 0.30 angstrom
N displacement computed, each of three: 0.187 angstrom
Energy spread at 0 K: 0.175 eV
Energy spread at 300 K: 0.217 eV
Energy spread at 358 K: 0.232 eV
Two modes, phonon energies: 0.0250, 0.0507 eV
Two modes, total S: 18.12
Two modes, relaxation energy: 0.7655 eV
Softer final phonon: 0.036 eV
Softer final phonon, S: 17.22
Softer final phonon, relaxation energy: 0.620 eV
Softer final phonon, packet-width energy: 0.0001 eV
Morse depth per bond: 4.0 eV
Morse, one bond stretched: 0.502 eV
Morse, one bond compressed: 1.205 eV
Morse, four bonds stretched: 0.618 eV
Morse, four bonds compressed: 0.956 eV
Field: 5.0 MV/cm
Field change of dQ: 0.0246 amu^(1/2) angstrom
Relaxation energy with field, dQ increased: 0.785 eV
finished without a failed check
```
